# Nuclear Charge Models and the 1s Energy at Equal rms Radius: test program

```python
"""
Result under test: 1s Dirac energies of one electron bound to Gaussian, uniform
and Fermi nuclei of equal rms radius obey E_Gauss < E_Fermi < E_uniform.
Their splitting divided by the finite-size shift tends to K*(Z*alpha)^2 for a
small nucleus and small Z*alpha, where K depends only on the charge shapes.
Symbols: Z charge, A mass number, a rms radius, x = r/a, c speed of light in
atomic units, eps energy without rest energy, G and F large and small radial
functions divided by r, y = F/G, gamma = sqrt(1-(Z*alpha)^2).
The rms radius is (0.836*A^(1/3) + 0.570) fm; the Fermi skin is 2.30 fm.
"""
import math
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import solve_ivp, cumulative_trapezoid, trapezoid
from scipy.linalg import eigh
from scipy.special import erf

mp.mp.dps = 30
ALPHA = const.fine_structure
C = 1.0 / ALPHA
BOHR_FM = const.physical_constants["Bohr radius"][0] * 1e15
EV = const.physical_constants["Hartree energy in eV"][0]
SKIN_FM = 2.30
NODES, WEIGHTS = np.polynomial.legendre.leggauss(200)


def mass_number(Z):
    A = 2.0 * Z
    for _ in range(100):
        A = Z * (1.98 + 0.0155 * A ** (2 / 3))
    return round(A)


def rms_radius_fm(A):
    return 0.836 * A ** (1 / 3) + 0.570


class Nucleus:
    """Charge shape with lengths in units of the rms radius."""

    def __init__(self, kind, rms_fm):
        self.kind = kind
        self.a = rms_fm / BOHR_FM
        if kind == "gauss":
            self.edge = 5.0
            self.shape = lambda x: np.exp(-1.5 * x * x)
        elif kind == "uniform":
            self.edge = math.sqrt(5 / 3)
            self.shape = lambda x: 1.0 + 0.0 * x
        else:
            d = SKIN_FM / (4 * math.log(3)) / rms_fm
            half = math.sqrt(5 / 3 - 7 * math.pi ** 2 * d * d / 3)
            self.half_fm = half * rms_fm
            self.edge = half + 36 * d
            self.shape = lambda x: 1.0 / (1.0 + np.exp((x - half) / d))
        self.norm = 1.0
        self.norm = 1.0 / self.moment(0)
        self.inverse_r = self.moment(-1)

    def moment(self, k):
        x = 0.5 * self.edge * (NODES + 1)
        integrand = self.norm * self.shape(x) * x ** (k + 2)
        return 0.5 * self.edge * np.sum(WEIGHTS * integrand)

    def v(self, x):
        """Potential energy divided by Z/a, by direct charge integration."""
        b = np.minimum(x, self.edge)[:, None]
        s = 0.5 * b * (NODES + 1)
        inner = np.sum(WEIGHTS * self.shape(s) * s * s * b / 2, axis=1)
        width = self.edge - b
        s = b + 0.5 * width * (NODES + 1)
        outer = np.sum(WEIGHTS * self.shape(s) * s * width / 2, axis=1)
        return -self.norm * (inner / x + outer)


def interior_ratio(nuc, Z, eps):
    """F/G at the edge of the charge, integrated outward in ln(x)."""
    a, za = nuc.a, Z * ALPHA

    def strength(x, charge, potential_part):
        return eps * a * x / C + za * (
            charge + x * (nuc.inverse_r - potential_part))

    def rhs(t, state):
        y, charge, part = state
        x = math.exp(t)
        density = nuc.norm * nuc.shape(x)
        u = strength(x, charge, part)
        return [-2 * y - u - (u + 2 * C * a * x) * y * y,
                density * x ** 3, density * x ** 2]

    x0 = 1e-3
    rho0 = nuc.norm * nuc.shape(x0)
    q0, p0 = rho0 * x0 ** 3 / 3, rho0 * x0 ** 2 / 2
    start = [-strength(x0, q0, p0) / 3, q0, p0]
    sol = solve_ivp(rhs, (math.log(x0), math.log(nuc.edge)), start,
                    method="DOP853", rtol=1e-12, atol=1e-15)
    assert sol.success
    return sol.y[0, -1]


def finite_size_shift(nuc, Z):
    """Energy minus point-nucleus energy, in hartree."""
    c = mp.mpf(C)
    za = mp.mpf(Z) / c
    gamma = mp.sqrt(1 - za ** 2)
    eps_point = c ** 2 * (gamma - 1)
    radius = mp.mpf(nuc.edge * nuc.a)

    def mismatch(delta, y):
        w = 1 + (eps_point + delta) / c ** 2
        s = mp.sqrt(1 - w * w)
        nu = za * w / s
        z = 2 * c * s * radius
        X = mp.hyperu(gamma - nu, 1 + 2 * gamma, z)
        Y = (za / s - 1) * mp.hyperu(gamma - nu + 1, 1 + 2 * gamma, z)
        return mp.sqrt(1 - w) * (Y - X) - y * mp.sqrt(1 + w) * (X + Y)

    shift = mp.mpf(0)
    guess = mp.mpf(2) / 3 * Z ** 4 * nuc.a ** 2
    for _ in range(3):
        y = mp.mpf(float(interior_ratio(nuc, Z, float(eps_point + shift))))
        d0, d1 = guess, guess * mp.mpf("1.1")
        f0, f1 = mismatch(d0, y), mismatch(d1, y)
        for _ in range(25):
            d2 = d1 - f1 * (d1 - d0) / (f1 - f0)
            done = abs(d2 - d1) < mp.mpf("1e-14") * abs(d2)
            d0, f0, d1 = d1, f1, d2
            if done:
                break
            f1 = mismatch(d1, y)
        assert done, "matching did not converge"
        shift = guess = d1
    return float(shift)


def point_energy(Z):
    za2 = (Z * ALPHA) ** 2
    return -C * C * za2 / (1 + math.sqrt(1 - za2))


def leading_coefficient(A, B):
    """K for the pair A, B; also returns the integral that must vanish."""
    x = np.linspace(1e-9, max(A.edge, B.edge), 3001)
    phi, eta, pots = [], [], []
    for nuc in (A, B):
        v = nuc.v(x)
        f = cumulative_trapezoid(v * x * x, x, initial=0) / x ** 2
        phi.append(f)
        eta.append(cumulative_trapezoid(-v * f, x, initial=0))
        pots.append(v)
    dv = (pots[0] - pots[1]) * x * x
    variation = eta[0] + eta[1] + phi[0] * phi[1]
    return 6 * trapezoid(dv * variation, x), trapezoid(dv, x)


def diagonalize(nuclei, Z):
    """Dirac 1s levels in a kinetically balanced Gaussian basis."""
    t = np.linspace(math.log(1e-9), 0.0, 2500)
    r = np.exp(t)
    weight = r * (t[1] - t[0])
    zeta = 0.01 * Z * Z * 2.0 ** np.arange(28)
    n = len(zeta)
    gaussians = np.exp(-zeta[:, None] * r ** 2)
    large, small = r * gaussians, r ** 2 * gaussians
    norm_l = np.sqrt(np.sum(large ** 2 * weight, axis=1))[:, None]
    norm_s = np.sqrt(np.sum(small ** 2 * weight, axis=1))[:, None]
    derivative = -2 * zeta[:, None] * small / norm_l
    large, small = large / norm_l, small / norm_s
    S = np.zeros((2 * n, 2 * n))
    S[:n, :n] = (large * weight) @ large.T
    S[n:, n:] = (small * weight) @ small.T
    kinetic = C * (small * weight) @ derivative.T
    energies, vectors, potentials = [], [], []
    for nuc in nuclei:
        V = Z / nuc.a * nuc.v(r / nuc.a)
        M = np.zeros_like(S)
        M[:n, :n] = (large * weight * V) @ large.T
        M[n:, n:] = (small * weight * V) @ small.T
        H = M.copy()
        H[n:, n:] -= 2 * C * C * S[n:, n:]
        H[n:, :n] += kinetic
        H[:n, n:] += kinetic.T
        values, states = eigh(H, S)
        energies.append(values[n])
        vectors.append(states[:, n])
        potentials.append(M)
    return energies, vectors, potentials, S


# Closed-form potentials against charge integration
xs = np.linspace(0.05, 4.0, 80)
gauss_v = -erf(math.sqrt(1.5) * xs) / xs
R = math.sqrt(5 / 3)
uniform_v = np.where(xs < R, -(3 - (xs / R) ** 2) / (2 * R), -1 / xs)
assert np.max(abs(Nucleus("gauss", 5.0).v(xs) - gauss_v)) < 1e-10
assert np.max(abs(Nucleus("uniform", 5.0).v(xs) - uniform_v)) < 1e-10

# Main calculation
rows = []
for Z in range(20, 101, 10):
    A = mass_number(Z)
    rms = rms_radius_fm(A)
    nuclei = [Nucleus(k, rms) for k in ("gauss", "fermi", "uniform")]
    for nuc in nuclei:
        # The Fermi radius formula omits terms of order exp(-C/d)
        assert abs(nuc.moment(2) - 1) < 1e-3
    sg, sf, su = [finite_size_shift(nuc, Z) for nuc in nuclei]
    assert 0 < sg < sf < su
    kg, zero_g = leading_coefficient(nuclei[0], nuclei[2])
    kf, zero_f = leading_coefficient(nuclei[1], nuclei[2])
    assert abs(zero_g) < 1e-5 and abs(zero_f) < 2e-4
    bigger = finite_size_shift(Nucleus("uniform", 1.01 * rms), Z)
    exponent = math.log(bigger / su) / math.log(1.01)
    gamma = math.sqrt(1 - (Z * ALPHA) ** 2)
    assert abs(exponent / (2 * gamma) - 1) < 0.05
    rows.append(dict(Z=Z, A=A, rms=rms, nuclei=nuclei, sg=sg, sf=sf, su=su,
                     kg=kg, kf=kf, exponent=exponent, gamma=gamma,
                     radius=(sg - su) / (bigger - su)))

# Independent diagonalization and overlap identity at the heaviest charge
last = rows[-1]
levels, states, pots, S = diagonalize(last["nuclei"], last["Z"])
matched = [point_energy(last["Z"]) + last[k] for k in ("sg", "sf", "su")]
deviation = max(abs(p - q) for p, q in zip(levels, matched))
assert deviation < 1e-3, deviation
identity = []
for i in (0, 1):
    top = states[i] @ (pots[i] - pots[2]) @ states[2]
    identity.append(top / (states[i] @ S @ states[2]))
    direct = matched[i] - matched[2]
    assert abs(identity[i] / direct - 1) < 0.01

# Small-nucleus limit of the relative splitting
tiny_fm = 0.003
K = rows[0]["kg"]
tiny = {}
for Z in (5, 20):
    g = finite_size_shift(Nucleus("gauss", tiny_fm), Z)
    u = finite_size_shift(Nucleus("uniform", tiny_fm), Z)
    tiny[Z] = (g - u) / u / (K * (Z * ALPHA) ** 2)
    if Z == 5:
        leading_ratio = u / (2 / 3 * Z ** 4 * (tiny_fm / BOHR_FM) ** 2)
assert abs(tiny[5] - 1) < 0.02, tiny
assert abs(leading_ratio - 1) < 0.04, leading_ratio
first = rows[0]
real20 = (first["sg"] - first["su"]) / first["su"] / (
    K * (first["Z"] * ALPHA) ** 2)
assert abs(tiny[20] - 1) < abs(real20 - 1), (tiny, real20)

print(f"Inputs: 1/alpha = {C:.6f}; hartree = {EV:.6f} eV")
print(f"Fermi skin = {SKIN_FM:.2f} fm; d = {SKIN_FM/(4*math.log(3)):.5f} fm")
print("Z, A, rms radius (fm), Fermi half-density radius (fm), gamma")
for q in rows:
    print(f"{q['Z']:3d} {q['A']:3d} {q['rms']:.4f} "
          f"{q['nuclei'][1].half_fm:.4f} {q['gamma']:.5f}")
print("Z, 1s energies (eV): point, Gaussian, Fermi, uniform")
for q in rows:
    e = point_energy(q["Z"])
    print(f"{q['Z']:3d} {e*EV:.6f} {(e+q['sg'])*EV:.6f} "
          f"{(e+q['sf'])*EV:.6f} {(e+q['su'])*EV:.6f}")
print("Z, uniform shift (eV), G-U (eV), F-U (eV), G-U (%), F-U (%) of shift")
for q in rows:
    dg, df = q["sg"] - q["su"], q["sf"] - q["su"]
    print(f"{q['Z']:3d} {q['su']*EV:.5g} {dg*EV:.4g} {df*EV:.4g} "
          f"{100*dg/q['su']:.4f} {100*df/q['su']:.4f}")
print("Z, K for F-U, computed/leading G-U, same F-U,"
      " G-U as radius change (%), shift exponent")
for q in rows:
    za2 = (q["Z"] * ALPHA) ** 2
    rg = (q["sg"] / q["su"] - 1) / (q["kg"] * za2)
    rf = (q["sf"] / q["su"] - 1) / (q["kf"] * za2)
    print(f"{q['Z']:3d} {q['kf']:.5f} {rg:.3f} {rf:.3f} "
          f"{q['radius']:.4f} {q['exponent']:.4f}")
print(f"K for Gaussian minus uniform = {K:.5f} (dimensionless)")
print(f"Small test nucleus: rms radius = {tiny_fm:.3f} fm")
print(f"Its computed/leading splitting: Z=5 {tiny[5]:.4f}, Z=20 {tiny[20]:.4f}")
print(f"Its shift/(2 Z^4 a^2/3) at Z=5 = {leading_ratio:.4f}")
print(f"Z=100 largest matching-diagonalization gap = {deviation*EV:.1e} eV")
print(f"Z=100 overlap identity: G-U {identity[0]*EV:.4f} eV,"
      f" F-U {identity[1]*EV:.4f} eV")
print("all good")
```

Running it gives:

```
Inputs: 1/alpha = 137.035999; hartree = 27.211386 eV
Fermi skin = 2.30 fm; d = 0.52339 fm
Z, A, rms radius (fm), Fermi half-density radius (fm), gamma
 20  43 3.4988 3.7543 0.98929
 30  67 3.9655 4.4609 0.97574
 40  92 4.3440 5.0142 0.95645
 50 118 4.6705 5.4815 0.93106
 60 144 4.9519 5.8788 0.89905
 70 172 5.2192 6.2524 0.85969
 80 201 5.4671 6.5960 0.81191
 90 231 5.6995 6.9161 0.75410
100 261 5.9126 7.2081 0.68373
Z, 1s energies (eV): point, Gaussian, Fermi, uniform
 20 -5471.570938 -5471.556203 -5471.556197 -5471.556191
 30 -12395.464170 -12395.351237 -12395.351112 -12395.351034
 40 -22253.675627 -22253.143515 -22253.142400 -22253.141889
 50 -35228.572188 -35226.608715 -35226.602145 -35226.599734
 60 -51584.144377 -51577.841416 -51577.811217 -51577.801846
 70 -71697.826749 -71678.988280 -71678.868279 -71678.836053
 80 -96115.843336 -96061.605934 -96061.173653 -96061.071030
 90 -125655.584228 -125500.742255 -125499.279121 -125498.967300
100 -161613.734315 -161164.533655 -161159.770588 -161158.846016
Z, uniform shift (eV), G-U (eV), F-U (eV), G-U (%), F-U (%) of shift
 20 0.014747 -1.24e-05 -6.395e-06 -0.0841 -0.0434
 30 0.11314 -0.0002028 -7.788e-05 -0.1792 -0.0688
 40 0.53374 -0.001626 -0.0005109 -0.3047 -0.0957
 50 1.9725 -0.00898 -0.002411 -0.4553 -0.1222
 60 6.3425 -0.03957 -0.00937 -0.6239 -0.1477
 70 18.991 -0.1522 -0.03223 -0.8016 -0.1697
 80 54.772 -0.5349 -0.1026 -0.9766 -0.1874
 90 156.62 -1.775 -0.3118 -1.1333 -0.1991
100 454.89 -5.688 -0.9246 -1.2503 -0.2033
Z, K for F-U, computed/leading G-U, same F-U, G-U as radius change (%), shift exponent
 20 -0.01717 1.163 1.186 -0.0423 1.9764
 30 -0.01300 1.102 1.105 -0.0916 1.9477
 40 -0.01065 1.054 1.055 -0.1591 1.9072
 50 -0.00911 1.007 1.008 -0.2445 1.8542
 60 -0.00804 0.959 0.959 -0.3476 1.7875
 70 -0.00718 0.905 0.905 -0.4683 1.7056
 80 -0.00651 0.844 0.844 -0.6062 1.6061
 90 -0.00597 0.774 0.774 -0.7611 1.4854
100 -0.00552 0.692 0.691 -0.9327 1.3383
K for Gaussian minus uniform = -0.03395 (dimensionless)
Small test nucleus: rms radius = 0.003 fm
Its computed/leading splitting: Z=5 0.9999, Z=20 0.9889
Its shift/(2 Z^4 a^2/3) at Z=5 = 1.0210
Z=100 largest matching-diagonalization gap = 3.6e-04 eV
Z=100 overlap identity: G-U -5.6870 eV, F-U -0.9242 eV
all good
```
